\section*{Separating heavy- and light-hole Franz–Keldysh oscillations by Fourier transform}

\section{Two oscillations in one spectrum}

An undoped semiconductor layer carries a built-in electric field. When the field is switched off and on, the reflectance changes, and above the band gap the change oscillates with photon energy. Light creates an electron and a hole at one point; the field lets them separate, turn and meet again, and the two meeting amplitudes interfere. Heavy and light holes both take part, with different reduced masses, so the spectrum is a sum of two oscillations with unequal, energy-dependent periods.

Let $E_g$ be the gap, $W=E-E_g$ and $\xi=W^{3/2}$. On the $\xi$ axis each oscillation becomes a tone of fixed frequency, and
\begin{equation}
\frac{f_{hh}}{f_{lh}}=\sqrt{\frac{\mu_{hh}}{\mu_{lh}}},\label{ratio}
\end{equation}
where $\mu_j$ is the reduced mass along the field. This holds well above the gap if both bands share one gap and one uniform field, are parabolic along the field, and have separable transverse motion. Coulomb attraction is omitted at first. The algebra uses atomic units; $F>0$ is the force on the charge.

\section{Response of one band pair}

The relative motion has $H=p^2/2\mu+Fz$. A path that leaves $z=0$ and returns after time $t$ obeys $\mu\ddot z=-F$, so $z(s)=(F/2\mu)s(t-s)$. Its action is
\begin{equation}
S=\int_0^t\!\left(\tfrac{\mu}{2}\dot z^2-Fz\right)ds
=\frac{F^2t^3}{24\mu}-\frac{F^2t^3}{12\mu}=-\frac{F^2t^3}{24\mu}.
\end{equation}
The potential is linear, so deviations from this path have the action of a free particle and supply the free prefactor. With the two transverse directions included, and their reduced mass set equal to $\mu$ for simplicity (another value changes only the amplitude of the tone), the return amplitude is
\begin{equation}
A(t)=\left(\frac{\mu}{2\pi i t}\right)^{3/2}e^{-i\theta^3t^3/12},\qquad
\theta^3=\frac{F^2}{2\mu}.
\end{equation}
In ordinary units $\theta^3=\hbar^2F^2/2\mu$, and $\theta$ is an energy.

The optical response is $i\int_0^\infty A(t)e^{i(W+i\Gamma)t}dt$, where $\Gamma$ is the broadening; its imaginary part is $\pi$ times the density of pair states at zero separation. Subtracting the zero-field response removes the divergence at $t=0$. Put $\tau=\theta t$ and $x=(W+i\Gamma)/\theta$, and define
\begin{equation}
\Delta K=\frac{e^{-i\pi/4}}{2\sqrt\pi}\int_0^\infty
\frac{e^{-i\tau^3/12}-1}{\tau^{3/2}}\,e^{ix\tau}d\tau .\label{time}
\end{equation}
Since $i\cdot i^{-3/2}=e^{-i\pi/4}$, the response change is
\begin{equation}
2\sqrt\pi\left(\frac{\mu}{2\pi}\right)^{3/2}\!\theta^{1/2}\Delta K
=\frac{\mu^{3/2}\theta^{1/2}}{\sqrt2\,\pi}\Delta K
=\frac{\mu F}{2\pi\theta}\Delta K,
\end{equation}
where the last step uses $\sqrt\mu=F/(\sqrt2\,\theta^{3/2})$.

For computation a closed form is better. Differentiating \eqref{time} gives $d\Delta K/dx=-(g-g_0)$, where $g$ is the Green function at the origin of $-d^2/du^2+u$ at energy $x$, and $g_0=-i/(2\sqrt x)$ is its free value. Let $\eta=-x$ and $w=\mathrm{Bi}+i\,\mathrm{Ai}$. To the right the solution must decay, which selects $\mathrm{Ai}$; to the left it must be outgoing, which selects $w$. Their Wronskian is $\mathrm{Ai}\,w'-\mathrm{Ai}'w=1/\pi$, and the unit jump in slope gives $g=-\pi\,\mathrm{Ai}(\eta)w(\eta)$. Because $\mathrm{Ai}''=\eta\mathrm{Ai}$ and $w''=\eta w$,
\begin{equation}
\frac{d}{d\eta}\left(\mathrm{Ai}'w'-\eta\,\mathrm{Ai}\,w\right)=-\mathrm{Ai}\,w .
\end{equation}
For $\Gamma>0$ the principal root is $\sqrt\eta=-i\sqrt x$, whose $x$-derivative is $-i/(2\sqrt x)=g_0$. Both sides vanish far below the gap, so
\begin{equation}
\Delta K=\pi\left[\mathrm{Ai}'(\eta)w'(\eta)-\eta\,\mathrm{Ai}(\eta)w(\eta)\right]+\sqrt\eta .\label{airy}
\end{equation}
Direct quadrature of \eqref{time} at $\mathrm{Re}\,x=-1,1,3,6$ with $\mathrm{Im}\,x=0.5$ agrees with \eqref{airy} to $2\times10^{-12}$. A lattice Green function summed over transverse energy, at $\mathrm{Re}\,x=2.5$ and $4$ with $\mathrm{Im}\,x=0.3$, agrees to $2.3\times10^{-5}$. Both are absolute errors.

\section{From response to tone}

For large $x$ the field term in \eqref{time} has phase $\varphi=x\tau-\tau^3/12$. It is stationary where $x=\tau^2/4$, so
\begin{equation}
\tau_*=2\sqrt x,\qquad \varphi_*=2x^{3/2}-\tfrac23x^{3/2}=\tfrac43x^{3/2},
\qquad \varphi''_*=-\sqrt x .
\end{equation}
The Gaussian integral about this point is
\begin{equation}
\tau_*^{-3/2}\sqrt{\frac{2\pi}{\sqrt x}}\;e^{i\varphi_*-i\pi/4}
=\frac{\sqrt\pi}{2x}\,e^{i\varphi_*-i\pi/4},
\end{equation}
and the prefactor of \eqref{time} turns it into
\begin{equation}
\Delta K\simeq-\frac{i}{4x}\exp\!\left(\tfrac43ix^{3/2}\right).\label{asym}
\end{equation}
For $\mathrm{Im}\,x=0.1$ the relative error of \eqref{asym} is 4.9\% at $\mathrm{Re}\,x=5$ and 0.9\% at 20.

To first order in $\Gamma$, $(W+i\Gamma)^{3/2}\simeq\xi+\frac32i\Gamma\sqrt W$. The exponential becomes
\begin{equation}
\exp\!\left(\frac{4i\xi}{3\theta^{3/2}}\right)
\exp\!\left(-\frac{2\Gamma\sqrt W}{\theta^{3/2}}\right).
\end{equation}
The second factor is $e^{-\Gamma t_*}$, with $t_*=\tau_*/\theta$ the time until the pair meets again. Setting the first phase equal to $2\pi f\xi$ gives
\begin{equation}
f=\frac{2}{3\pi\theta^{3/2}}=\frac{2}{3\pi}\frac{\sqrt{2\mu}}{F},\label{f}
\end{equation}
from which \eqref{ratio} follows when $F$ is common.

The relative reflectance change $\Delta R/R$ mixes the real and imaginary parts of the response with coefficients that vary slowly near the gap; they are represented by one phase $\phi$. The dielectric function carries a further factor $1/E^2$. The signal to analyse is therefore, up to a constant,
\begin{equation}
D=E^2W\frac{\Delta R}{R}
=\mathrm{Re}\Big[e^{i\phi}\sum_j p_j\frac{\mu_jF}{\theta_j}W\,\Delta K_j\Big].
\end{equation}
By \eqref{asym} each term is approximately $\frac14p_j\mu_jF\,e^{-\Gamma t_*}\sin(2\pi f_j\xi+\phi)$. The stationary path has its momentum along the field. For light polarized across the field, the squared matrix elements of heavy and light holes are then in the ratio $\frac12:\frac16$, so $p_{hh}:p_{lh}=3:1$.

\section{Algorithm}

\begin{enumerate}
\item Choose $E_g$ and a window $W_a\le W\le W_b$ that excludes the gap region and the split-off edge. Form $D$ and $\xi$.
\item With $L=\xi_b-\xi_a$ and $h=\sin^2[\pi(\xi-\xi_a)/L]$, compute
\begin{equation}
\hat D(f)=\sum_n h_n\sqrt{W_n}\,D_n\,e^{-2\pi if\xi_n}.
\end{equation}
The factor $\sqrt W$ comes from $d\xi=\frac32\sqrt W\,dW$, so samples uniform in energy need no interpolation.
\item Read the two highest peaks of $|\hat D|$.
\item Starting there, fit
\begin{equation}
D\simeq\mathrm{Re}\sum_j c_j\frac{W}{W+i\Gamma}\,e^{2\pi if_j(W+i\Gamma)^{3/2}}
\end{equation}
by least squares with weight $h\sqrt W$. The complex $c_j$ enter linearly; $f_{hh}$, $f_{lh}$ and a common $\Gamma$ do not. The two fitted terms are the separated contributions.
\end{enumerate}

The resolution follows from the window. An undamped tone $f_0$ produces, with $\nu=(f-f_0)L$, three shifted sinc functions:
\begin{equation}
\frac{\sin\pi\nu}{\pi}\left[\frac1\nu-\frac{1}{2(\nu-1)}-\frac{1}{2(\nu+1)}\right]
=\frac{\sin\pi\nu}{\pi\nu(1-\nu^2)} .
\end{equation}
At $\nu=1$ this equals $\frac12$; its first zero is at $\nu=2$. The working rule is therefore
\begin{equation}
(f_{hh}-f_{lh})L>2 .\label{res}
\end{equation}

This is a guide, not a guarantee: damping widens the lobes, and the weaker tone can stay hidden when the product is only slightly above 2. With the bands of the example below and a field chosen to make the product 2.05, only one peak appears, although reversing the sign of the light-hole part gives two; at 2.3 there are two for either sign.

Lowering the field raises both frequencies, but it also lengthens $t_*$. Let $r=f_{hh}/f_{lh}$. Since $L<W_b^{3/2}$, rule \eqref{res} requires $f_{hh}>2/[(1-1/r)W_b^{3/2}]$. The heavy-hole damping exponent at the top of the window is $2\Gamma\sqrt{W_b}/\theta^{3/2}=3\pi f_{hh}\Gamma\sqrt{W_b}$, so
\begin{equation}
\Gamma t_*>\frac{6\pi\Gamma}{(1-1/r)W_b},
\end{equation}
whatever the field. For $r=1.203$ and $W_b=0.33$ eV the right side is 1.0 at $\Gamma=0.003$ eV and 3.4 at 0.010 eV. Broadening, not the choice of field, sets this limit.

\section{Worked example}

Rough values for a cooled GaAs layer are $E_g=1.5$ eV, electron mass 0.067 and Luttinger parameters 7, 2 and 2.9. Along $[001]$ the hole masses are $1/(7-4)=0.333$ and $1/(7+4)=0.0909$. The reduced masses are
\begin{equation}
\mu_{hh}=\frac{0.067\times0.333}{0.400}=0.0558,\qquad
\mu_{lh}=\frac{0.067\times0.0909}{0.1579}=0.0386 .
\end{equation}
The field is 0.030 MV/cm, $\Gamma=0.003$ eV and $\phi=0.5$. These give $\theta_{hh}=0.01832$ eV and $\theta_{lh}=0.02072$ eV, hence
\begin{equation}
f_{hh}=\frac{2}{3\pi(0.01832)^{3/2}}=85.6,\qquad f_{lh}=71.2\ \text{eV}^{-3/2}.
\end{equation}
The expected ratio is $\sqrt{1.4463}=1.2026$. The window from 0.03 to 0.33 eV has $L=0.1844$ eV$^{3/2}$, so $(85.59-71.17)\times0.1844=2.66$ and \eqref{res} is met.

The synthetic spectrum uses the full response \eqref{airy}, while the fit uses only the asymptotic form. The Fourier peaks lie at 85.60 and 71.92, with ratio 1.190, which is 1.0\% below the expected value. Reversing the sign of the light-hole part gives 1.214, or 0.9\% above. The bias changes sign with the relative sign of the tones, as overlap of their lobes requires. The fit gives 85.64 and 71.21, a ratio of 1.2027 and a mass ratio of 1.4465. With $\mu_{hh}$ known, \eqref{f} returns a field of 0.02998 MV/cm, or 29.98 kV/cm. The separated heavy- and light-hole signals have weighted rms errors of 1.1\% and 1.4\%, each relative to its own true signal.

White noise with rms equal to 0.3\% of the largest $|\Delta R/R|$ in the window scatters the ratio by 0.0009 over 40 fits. Each fit started from the noise-free peaks, so this figure measures the fit and not the peak search.

\section{Errors and failures}

\paragraph{Short window.}
Ending the window at 0.15 eV reduces the product in \eqref{res} to 0.76. Count only maxima between 40 and 130 eV$^{-3/2}$ that exceed 10\% of the highest. Peaks then appear at 49.4 and 88.8 eV$^{-3/2}$, neither near the light-hole tone. At the window centre $\xi_c$ the tones differ by $(f_{hh}-f_{lh})\xi_c=0.456$ cycle, so their lobes nearly subtract. The false peak lies at $|\nu|=1.9$ from the heavy-hole tone, close to that lobe's zero, and at $|\nu|=1.2$ from the light-hole tone, where the outer flank of the weaker lobe survives. Reversing the light-hole sign leaves a single peak at 83.6. Two peaks are thus no evidence of two resolved tones unless \eqref{res} holds.

\paragraph{Gap error and strain.}
If the assumed gap is too high by $\delta$, the true phase is proportional to $(W+\delta)^{3/2}$, and the local frequency is multiplied by
\begin{equation}
\frac{d(W+\delta)^{3/2}}{dW^{3/2}}=\sqrt{1+\frac{\delta}{W}}\simeq1+\frac{\delta}{2W}.
\end{equation}
For $\delta=0.005$ eV and the mid-window energy 0.212 eV this predicts a shift of 1.18\%; the heavy-hole peak, analysed alone, moves by 1.28\%. Both tones move almost equally, and the ratio of isolated peaks changes only from 1.2021 to 1.2023. If strain instead lowers the light-hole gap alone by 0.005 eV, the ratio falls to 1.187 and the inferred mass ratio is 2.6\% too small.

\paragraph{Nonparabolic bands.}
Let the pair energy along the field be $\varepsilon(k)$. In momentum space $z=i\,d/dk$, and $(\varepsilon+iF\,d/dk)\psi=W\psi$ has the solution $\psi=\exp[-(i/F)\int_0^k(W-\varepsilon)dk']$. The amplitude at $z=0$ is $\int\psi\,dk$. Its stationary points are $\pm k_0$, where $\varepsilon(k_0)=W$, and they add to a multiple of $\cos(\Phi/2-\pi/4)$ with
\begin{equation}
\Phi=\frac1F\int_{-k_0}^{k_0}(W-\varepsilon)\,dk,\qquad \frac{d\Phi}{dW}=\frac{2k_0}{F}.
\end{equation}
The end points do not contribute to the derivative because $W-\varepsilon$ vanishes there. The absorption contains the square of the amplitude at $z=0$, which oscillates as $\sin\Phi$; the sum over transverse energy adds only a constant to this phase. For a parabola, $k_0=\sqrt{2\mu W}$ and $\Phi=4Wk_0/3F$, which recovers \eqref{f}. The amplitude should vanish at $\Phi/2\pi=n+\frac34$. For a nonparabolic electron and a parabolic heavy hole, 12 numerically found zeros obey this within 0.0025 cycle.

Take an electron energy $\epsilon$ obeying $\epsilon(1+\alpha\epsilon)=k^2/2m_e$, with $\alpha=(1-0.067)^2/1.5=0.58$ eV$^{-1}$. At $W=0.20$ eV the local frequencies $(2\pi)^{-1}d\Phi/d\xi$ become 88.9 and 72.5, and their ratio 1.226, 2.0\% above \eqref{ratio}. Giving the light hole the same $\alpha$, as a size estimate, reduces the ratio to 1.213. The real light hole also couples to the split-off band and is less parabolic than this estimate. A three-band model of electron, light hole and split-off hole with the same band-edge masses puts the local ratio at 0.20 eV near 1.19, about 1\% below \eqref{ratio}. It keeps falling with energy, to 1.186 at 0.30 eV, and a two-tone fit over the whole window returns about 1.18. The one-parameter estimates therefore show the size of the correction, not its sign.

\paragraph{Modulation and optical phase.}
Modulating the field by 2\% instead of to zero leaves the ratio of isolated peaks at 1.203. Deep modulation between two nonzero fields is different. Since $f\propto1/F$, heavy holes alone, switched between $F$ and $1.203F$, give two peaks with ratio 1.209 and imitate a light hole. Changing the modulation depth distinguishes the cases: the false ratio follows the fields, the true one the masses. A drift of $\phi$ by 0.5 rad across the window adds about $0.5/(2\pi L)=0.43$ eV$^{-3/2}$ to both tones and lowers the ratio to 1.201.

\paragraph{Coulomb attraction.}
The pair separates at speed $v=\sqrt{2W/\mu}$. Integrating the attraction along the path, cut off at times near $1/W$ from each end, adds a phase of about $2\sqrt{R/W}\,\ln(Wt_*)$, where $R=\mu/2\epsilon_r^2$ and $\epsilon_r=13$ is the relative permittivity. With this cutoff its slope in $\xi$ at 0.20 eV lowers both tones by about 0.25\%; using the Coulomb phase shift at short distance instead of a cutoff gives about 0.65\%. The size is thus uncertain by a factor of two to three, but with the same treatment of both bands the shifts nearly cancel in the ratio.

\section{Beside a real layer}

The masses, gap and split-off energy (roughly 0.34 eV) are typical of GaAs, and 30 kV/cm is a moderate built-in field. The broadening of 0.003 eV presumes a cooled, good layer. At 0.010 eV, a rough room-temperature value, the heavy-hole damping factor at $W=0.20$ eV falls from 0.34 to 0.027. The pair separates by up to $W/F=66.7$ nm at that energy; across this distance a residual doping of $10^{15}$ cm$^{-3}$ changes the field by 0.00093 MV/cm, or 3\%. The effect of that nonuniformity on the ratio was not computed. Interband tunnelling is suppressed exponentially, with an exponent of order $(E_g/\theta)^{3/2}$, about 600, and is negligible.

Real bands are not parabolic, which moves the ratio by about 1 to 2\% here, up or down depending on the band model, and this is far more than the 0.01\% discrepancy of the noise-free fit. Heavy and light holes also mix when the transverse momentum is not zero, so the transverse motion is not strictly separable. In a four-band Luttinger model with axial symmetry about the field, this mixing lowers the isolated tones by 0.6 to 0.7\% and changes their ratio by only about 0.1\%. The summed signal is more sensitive: the light-hole part acquires a second peak near 82 eV$^{-3/2}$, the two-tone form fits much less well, the Fourier peaks give about 1.21 and the fit about 1.22. Relative to the heavy-hole tone, the light-hole tone is nearly halved compared with unmixed bands that keep their own transverse masses, but it is only about 5\% weaker than in the simplified model used above. The masses must also belong to the field direction: along $[111]$ the same Luttinger parameters give 1.311 instead of 1.203. For a layer like this one, with the field along $[001]$ and strain splitting well below 0.005 eV, agreement with \eqref{ratio} within about 2\% is as much as the parabolic model can support. Most of the values behind these comparisons are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
gap 1.50 eV; electron mass 0.067 m0
Luttinger parameters 7.0, 2.0, 2.9
field 0.030 MV/cm; broadening 0.003 eV
window above gap 0.03 to 0.33 eV, 301 points
optical phase 0.50 rad; relative permittivity 13.0
hh: hole mass 0.3333 m0, reduced mass 0.05579 m0
hh: theta 0.01832 eV, law f 85.59 eV^-1.5
hh: isolated Fourier peak 85.66 eV^-1.5
lh: hole mass 0.0909 m0, reduced mass 0.03857 m0
lh: theta 0.02072 eV, law f 71.17 eV^-1.5
lh: isolated Fourier peak 71.26 eV^-1.5
reduced-mass ratio 1.4463
expected frequency ratio 1.2026
time-integral test, largest error 2.0e-12
lattice test, largest error 2.3e-05
asymptotic relative error at x=5: 0.049
asymptotic relative error at x=20: 0.009
window length in xi 0.1844 eV^1.5
tone spacing times length 2.66
mixed Fourier peaks: hh 85.60, lh 71.92 eV^-1.5
lh peak height relative to hh 0.289
ratio from Fourier peaks 1.1902
same with lh sign reversed 1.2138
short window to 0.15 eV: spacing*length 0.76, centre phase 0.456 cycle
short-window peaks: 49.38, 88.80 eV^-1.5
short window, lh sign reversed: 83.64 eV^-1.5
fitted tones: hh 85.64, lh 71.21 eV^-1.5
fitted ratio 1.2027; mass ratio 1.4465
fitted broadening 0.00296 eV
field from hh tone 0.02998 MV/cm = 29.98 kV/cm
separation rms error: hh 1.13 %, lh 1.35 %
noise 0.3 % of largest signal, 40 runs: ratio 1.2027 +/- 0.0009
isolated-peak ratio, no disturbance 1.2021
gap error 0.005 eV: hh tone shift 1.28 %
mid energy 0.212 eV; simple shift rule 1.18 %
ratio with common gap error 1.2023
ratio with lh gap lower by 0.005 eV: 1.1871
ratio with 0.5 rad optical phase drift 1.2009
ratio with 2 % field modulation 1.2028
hh alone, fields F and 1.203 F: ratio 1.2087
turning-point phase test: 12 zeros, error 0.0025 cycle
nonparabolicity 0.580 eV^-1, evaluated at 0.20 eV
nonparabolic electron: hh 88.87, lh 72.46 eV^-1.5
ratio, electron nonparabolic 1.2265
ratio, electron and lh nonparabolic 1.2132
ratio for field along [111] 1.3112
Coulomb tone shift: hh -0.27 %, lh -0.23 %
largest pair separation at 0.20 eV: 66.7 nm
field spread there, 1e15 cm^-3 doping: 0.00093 MV/cm
log10 of interband tunnelling factor -210
hh damping at 0.20 eV: cold 0.339, 0.010 eV broadening 0.027
\end{verbatim}
